# Adaptive Cross Approximation of a Separated Coulomb Block and Its Failure: a program that tests the result

```python
"""Adaptive cross approximation (ACA) of a well-separated Coulomb block.

Result under test: subtracting crosses u v^T through residual pivots gives a
low-rank form of A_ij = 1/|x_i - y_j| from K rows and K columns, with about
K^2 (m+n) multiplications; partial pivoting nevertheless fails on a block
between neutral charge pairs that splits into two uncoupled parts.
Symbols: m, n = block dimensions; K = number of crosses; U, V = factors;
I, J = chosen rows and columns; R = residual A - U V. Atomic units.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

rng = np.random.default_rng(7)


class MatrixReader:
    """Gives rows and columns of a stored matrix and counts entries read."""
    def __init__(self, matrix):
        self.matrix, self.shape, self.reads = matrix, matrix.shape, 0

    def row(self, i):
        self.reads += self.shape[1]
        return self.matrix[i].copy()

    def column(self, j):
        self.reads += self.shape[0]
        return self.matrix[:, j].copy()


class ChargeReader:
    """Computes rows and columns of 1/|x-y| on demand, counting entries."""
    def __init__(self, targets, sources):
        self.x, self.y, self.reads = targets, sources, 0
        self.shape = (len(targets), len(sources))

    def row(self, i):
        values = 1.0 / np.linalg.norm(self.y - self.x[i], axis=1)
        self.reads += values.size
        return values

    def column(self, j):
        values = 1.0 / np.linalg.norm(self.x - self.y[j], axis=1)
        self.reads += values.size
        return values


def aca(reader, tolerance, start=0, probes=(), max_rank=200):
    """Partially pivoted ACA; optional probe rows are checked at each stop."""
    m, n = reader.shape
    us, vs, rows, cols, pivots = [], [], [], [], []
    visited, norm2, i = set(), 0.0, start

    def residual_row(index):
        row = reader.row(index)
        for u_old, v_old in zip(us, vs):
            row = row - v_old * u_old[index]
        return row

    while i is not None and len(us) < max_rank:
        visited.add(i)
        free = [r for r in range(m) if r not in visited]
        row = residual_row(i)
        j = max(range(n), key=lambda c: abs(row[c]))
        if not abs(row[j]) > 0:
            i = free[0] if free else None
            continue
        u = reader.column(j)
        for u_old, v_old in zip(us, vs):
            u = u - u_old * v_old[j]
        v = row / row[j]
        overlap = 0.0
        for u_old, v_old in zip(us, vs):
            overlap = overlap + (u * u_old).sum() * (v * v_old).sum()
        cross2 = (u * u).sum() * (v * v).sum()
        norm2 = norm2 + 2.0 * overlap + cross2
        us.append(u)
        vs.append(v)
        rows.append(i)
        cols.append(j)
        pivots.append(row[j])
        i = max(free, key=lambda r: abs(u[r])) if free else None
        if cross2 <= tolerance**2 * norm2:
            i = None
            for p in probes:
                if p not in visited:
                    test_row = residual_row(p)
                    if m * (test_row**2).sum() > tolerance**2 * norm2:
                        i = p
                        break
    return SimpleNamespace(U=np.array(us).T, V=np.array(vs), I=rows, J=cols,
                           pivots=pivots, norm2=norm2, K=len(us))


def relative_error(matrix, result):
    return (np.linalg.norm(matrix - result.U @ result.V)
            / np.linalg.norm(matrix))


def coulomb(targets, sources):
    return 1.0 / np.linalg.norm(targets[:, None] - sources[None], axis=2)


# ---- exact rank drop, in integer and rational arithmetic
left = sp.Matrix([[1, 2, 0], [0, 1, 3], [2, 1, 1], [1, 0, 1], [3, 1, 2]])
right = sp.Matrix([[1, 0, 2, 1, 3, 1], [2, 1, 0, 1, 1, 4], [0, 3, 1, 2, 1, 1]])
exact_residual = left * right
rank_history = [exact_residual.rank()]
while any(entry != 0 for entry in exact_residual):
    a, b = next((r, c) for r in range(5) for c in range(6)
                if exact_residual[r, c] != 0)
    exact_residual = (exact_residual - exact_residual[:, b]
                      * exact_residual[a, :] / exact_residual[a, b])
    rank_history.append(exact_residual.rank())
assert rank_history == [3, 2, 1, 0]
print("Exact ranks after successive crosses:", rank_history)

# ---- collinear 3 x 3 block, checked against the Cauchy determinant
xs, ys = np.array([0.0, 1.0, 2.0]), np.array([5.0, 6.0, 8.0])
small = 1.0 / (ys[None, :] - xs[:, None])
hand = aca(MatrixReader(small), 0.0)
cauchy = 1.0 / np.prod(ys[None, :] - xs[:, None])
for a in range(3):
    for b in range(a):
        cauchy *= abs((xs[a] - xs[b]) * (ys[a] - ys[b]))
assert hand.K == 3
assert np.isclose(abs(np.prod(hand.pivots)), cauchy, rtol=1e-9)
print("3x3 block: targets", xs, "sources", ys, "bohr")
for step in range(3):
    remainder = small - hand.U[:, :step] @ hand.V[:step]
    print(f"R_{step} (hartree), next pivot row {hand.I[step] + 1},"
          f" column {hand.J[step] + 1}:")
    for line in remainder:
        print("  ", " ".join(f"{value + 0.0:12.8f}" for value in line))
print(f"|product of pivots| = {abs(np.prod(hand.pivots)):.6e} hartree^3")
print(f"|Cauchy determinant| = {cauchy:.6e} hartree^3")

# ---- skeleton form, multipole rank and error bounds
side, shift = 4.0, 12.0
offset = np.array([shift, 0.0, 0.0])
x = side * rng.random((60, 3))
y = side * rng.random((70, 3)) + offset
A = coulomb(x, y)
centre = np.full(3, side / 2)
xr, yr = x - centre, y - centre
r, s = np.linalg.norm(xr, axis=1), np.linalg.norm(yr, axis=1)
cosine = (xr @ yr.T) / np.outer(r, s)
print(f"Cubes: side {side} bohr, centre distance {shift} bohr")
print(f"60x70 block: a = {r.max():.4f} bohr, D = {s.min():.4f} bohr")
for p in (1, 2, 3):
    B = sum(np.outer(r**l, s**(-l - 1.0))
            * np.polynomial.legendre.legval(cosine, [0.0] * l + [1.0])
            for l in range(p + 1))
    eps_p = (r.max() / s.min())**(p + 1) / (s.min() - r.max())
    actual = abs(A - B).max()
    k = (p + 1)**2
    assert np.linalg.matrix_rank(B) == k and actual <= eps_p
    part = aca(MatrixReader(A), 0.0, max_rank=k)
    I, J = part.I, part.J
    weights = np.linalg.solve(A[np.ix_(I, J)], A[I])
    R = A - part.U @ part.V
    assert np.allclose(R, A - A[:, J] @ weights, atol=1e-11)
    assert abs(R[I]).max() < 1e-13 and abs(R[:, J]).max() < 1e-13
    weight_sum = abs(weights).sum(axis=0).max()
    assert weight_sum <= 2.0**k - 1
    fit = A @ np.linalg.pinv(A[I]) @ A[I]
    distance = abs(A - fit).max(axis=1)
    assert np.all(abs(R).max(axis=1) <= 2.0**k * distance + 1e-12)
    c = B @ np.linalg.pinv(B[I])
    assert np.allclose(c @ B[I], B, atol=1e-10)
    bound = 2.0**k * (1 + abs(c).sum(axis=1).max()) * eps_p
    assert abs(R).max() <= bound
    print(f"p={p} rank {k}: multipole error {actual:.2e}, bound {eps_p:.2e};"
          f" ACA error {abs(R).max():.2e} hartree")
    print(f"   weight sum {weight_sum:.2f} (limit {2**k - 1});"
          f" ACA bound {bound:.2e} hartree")


# ---- multiplications counted by the numbers themselves
class Counted:
    operations = 0

    def __init__(self, value):
        self.value = float(value)

    @staticmethod
    def plain(other):
        return other.value if isinstance(other, Counted) else other

    def __add__(self, other):
        return Counted(self.value + self.plain(other))
    __radd__ = __add__

    def __sub__(self, other):
        return Counted(self.value - self.plain(other))

    def __mul__(self, other):
        Counted.operations += 1
        return Counted(self.value * self.plain(other))
    __rmul__ = __mul__

    def __truediv__(self, other):
        Counted.operations += 1
        return Counted(self.value / self.plain(other))

    def __abs__(self):
        return Counted(abs(self.value))

    def __gt__(self, other):
        return self.value > self.plain(other)

    def __lt__(self, other):
        return self.value < self.plain(other)

    def __le__(self, other):
        return self.value <= self.plain(other)

    def __ge__(self, other):
        return self.value >= self.plain(other)


counted_matrix = np.empty(A.shape, dtype=object)
for a in range(A.shape[0]):
    for b in range(A.shape[1]):
        counted_matrix[a, b] = Counted(A[a, b])
counted = aca(MatrixReader(counted_matrix), 1e-4)
m, n = A.shape
leading = (m + n) * counted.K**2 + n * counted.K
assert leading <= Counted.operations <= leading + counted.K**2 + 4 * counted.K
print(f"60x70, tolerance 1e-4: K={counted.K}, counted mult+div "
      f"{Counted.operations}, formula {leading}")

# ---- growth of the block at fixed geometry
tolerance = 1e-6
ranks = []
print(f"Random charges, tolerance {tolerance:.0e}, error on 300 sampled rows:")
for size in (500, 2000, 8000):
    targets = side * rng.random((size, 3))
    sources = side * rng.random((size, 3)) + offset
    reader = ChargeReader(targets, sources)
    result = aca(reader, tolerance)
    sample = rng.choice(size, 300, replace=False)
    reference = coulomb(targets[sample], sources)
    error = (np.linalg.norm(reference - result.U[sample] @ result.V)
             / np.linalg.norm(reference))
    # the stopping rule only estimates the error, hence the factor 20
    assert error < 20 * tolerance
    assert reader.reads == result.K * 2 * size
    assert np.isclose(result.norm2, np.sum((result.U.T @ result.U)
                                           * (result.V @ result.V.T)))
    ranks.append(result.K)
    print(f"  m=n={size}: K={result.K}, entries read {reader.reads}"
          f" ({100 * reader.reads / size**2:.2f} %), error {error:.1e}")
assert max(ranks) <= 1.5 * min(ranks)

# ---- failure: neutral pairs along x and along y on sites of the z axis
sites, length = 60, 1.0
z_target = np.linspace(0.0, side, sites)
z_source = z_target + shift


def pair_ends(heights, sign):
    ends = np.zeros((2 * sites, 3))
    ends[:, 2] = np.tile(heights, 2)
    ends[:sites, 0] = sign * length / 2
    ends[sites:, 1] = sign * length / 2
    return ends


P = np.zeros((2 * sites, 2 * sites))
for sign_t in (1, -1):
    for sign_s in (1, -1):
        P += sign_t * sign_s * coulomb(pair_ends(z_target, sign_t),
                                       pair_ends(z_source, sign_s))
mixed = max(abs(P[:sites, sites:]).max(), abs(P[sites:, :sites]).max())
assert mixed < 1e-16
print(f"Pair block: {sites} sites per cluster, pair length {length} bohr")
print(f"  largest x-y entry {mixed:.1e}, largest x-x entry "
      f"{P[:sites, :sites].max():.4e} hartree")
missing = np.linalg.norm(P[sites:, sites:]) / np.linalg.norm(P)
for eps in (1e-4, 1e-6, 1e-9):
    failed = aca(MatrixReader(P), eps)
    assert max(failed.I) < sites and max(failed.J) < sites
    assert abs(relative_error(P, failed) - missing) < 1e-6
    assert abs(missing - 1 / np.sqrt(2)) < 1e-12
    print(f"  tolerance {eps:.0e}: stops at K={failed.K}, true relative error "
          f"{relative_error(P, failed):.6f}")
other = aca(MatrixReader(P), tolerance, start=sites)
assert min(other.I) >= sites and abs(relative_error(P, other) - missing) < 1e-6
print(f"  start in a y row: error {relative_error(P, other):.6f}")

failed = aca(MatrixReader(P), tolerance)
strength = np.zeros(2 * sites)
strength[sites:] = 1.0 / sites
energy = strength @ P @ strength
energy_failed = (strength @ failed.U) @ (failed.V @ strength)
to_mev = 1000 * physical_constants["Hartree energy in eV"][0]
assert abs(energy_failed) < 1e-12 < energy
print(f"  y-pair energy, true: {energy:.4e} hartree = "
      f"{energy * to_mev:.3f} meV")
print(f"  y-pair energy, failed ACA: {abs(energy_failed):.1e} hartree")

# ---- the pivot search is the cause: controls and cure
X = P[:sites, :sites]
alone = aca(MatrixReader(X), tolerance)
assert relative_error(X, alone) < 20 * tolerance
print(f"  x-x part alone: K={alone.K}, error {relative_error(X, alone):.1e}")
R, full_steps = P.copy(), 0
while np.linalg.norm(R) > tolerance * np.linalg.norm(P):
    a, b = np.unravel_index(np.argmax(abs(R)), R.shape)
    R = R - np.outer(R[:, b], R[a]) / R[a, b]
    full_steps += 1
    assert full_steps < 30
print(f"  full pivoting: K={full_steps}, error "
      f"{np.linalg.norm(R) / np.linalg.norm(P):.1e}")
reader = MatrixReader(P)
probes = list(range(5, 2 * sites, 20))
cured = aca(reader, tolerance, probes=probes)
assert relative_error(P, cured) < 20 * tolerance
assert reader.reads < P.size / 2
print(f"  {len(probes)} probe rows in both parts: K={cured.K}, error "
      f"{relative_error(P, cured):.1e}")
print(f"  entries read with probes: {reader.reads} of {P.size}")
blind = aca(MatrixReader(P), tolerance, probes=[5, 25, 45])
assert abs(relative_error(P, blind) - missing) < 1e-6
print(f"  3 probe rows, all in x: error {relative_error(P, blind):.6f}")

print("finished without a failed check")
```

Output:

```
Exact ranks after successive crosses: [3, 2, 1, 0]
3x3 block: targets [0. 1. 2.] sources [5. 6. 8.] bohr
R_0 (hartree), next pivot row 1, column 1:
     0.20000000   0.16666667   0.12500000
     0.25000000   0.20000000   0.14285714
     0.33333333   0.25000000   0.16666667
R_1 (hartree), next pivot row 3, column 3:
     0.00000000   0.00000000   0.00000000
     0.00000000  -0.00833333  -0.01339286
     0.00000000  -0.02777778  -0.04166667
R_2 (hartree), next pivot row 2, column 2:
     0.00000000   0.00000000   0.00000000
     0.00000000   0.00059524   0.00000000
     0.00000000   0.00000000   0.00000000
|product of pivots| = 4.960317e-06 hartree^3
|Cauchy determinant| = 4.960317e-06 hartree^3
Cubes: side 4.0 bohr, centre distance 12.0 bohr
60x70 block: a = 2.7719 bohr, D = 10.1853 bohr
p=1 rank 4: multipole error 3.44e-03, bound 9.99e-03; ACA error 1.58e-03 hartree
   weight sum 2.79 (limit 15); ACA bound 2.63e+00 hartree
p=2 rank 9: multipole error 9.60e-04, bound 2.72e-03; ACA error 6.85e-05 hartree
   weight sum 4.72 (limit 511); ACA bound 1.42e+02 hartree
p=3 rank 16: multipole error 2.45e-04, bound 7.40e-04; ACA error 2.75e-06 hartree
   weight sum 5.37 (limit 65535); ACA bound 2.84e+03 hartree
60x70, tolerance 1e-4: K=10, counted mult+div 13774, formula 13700
Random charges, tolerance 1e-06, error on 300 sampled rows:
  m=n=500: K=22, entries read 22000 (8.80 %), error 1.2e-06
  m=n=2000: K=22, entries read 88000 (2.20 %), error 2.2e-06
  m=n=8000: K=25, entries read 400000 (0.62 %), error 5.9e-07
Pair block: 60 sites per cluster, pair length 1.0 bohr
  largest x-y entry 0.0e+00, largest x-x entry 1.9305e-03 hartree
  tolerance 1e-04: stops at K=4, true relative error 0.707107
  tolerance 1e-06: stops at K=5, true relative error 0.707107
  tolerance 1e-09: stops at K=7, true relative error 0.707107
  start in a y row: error 0.707107
  y-pair energy, true: 6.4973e-04 hartree = 17.680 meV
  y-pair energy, failed ACA: 0.0e+00 hartree
  x-x part alone: K=5, error 6.2e-09
  full pivoting: K=8, error 3.3e-07
  6 probe rows in both parts: K=10, error 5.6e-09
  entries read with probes: 3480 of 14400
  3 probe rows, all in x: error 0.707107
finished without a failed check
```
